**Ring-down density for an absorber shorter than its cavity**

The program tests $\bar n=L(1/\tau-1/\tau_0)/(c\sigma d)$, where $L$ is the mirror spacing, $d$ the absorber length, $\sigma$ the cross section, and $\tau$ and $\tau_0$ the energy decay times with and without absorption. It carries light pulses cell by cell through a cavity and asserts that the formula recovers the mean density, including a case with strong loss, unequal mirrors and an uneven, off-centre absorber. Further assertions compare the integrated cross section with driven two-level dynamics, the Doppler peak with a velocity integral, and the timing-error law with random trials. The effects of density tails and of laser width on the initial decay rate are also asserted. For the trace-iron example, the output gives a ground-level density of $3.9\times10^7\ \mathrm{cm^{-3}}$, and the simulated cavity returns the chosen 1.80 µs. Density tails of 1 cm at both ends raise the reading by 10 %, while a 0.50 GHz laser width lowers it by about 4 %. Temperature and isotope effects are sized as estimates or bounds, using rough atomic data. The saturation figure of 1.7 % adds the excitation probabilities of successive passes and is too low: the atomic dipole keeps its phase between passes, so amplitudes add, and coherent driving of a two-level atom gives a deficit of about 12 % at 1 pJ.

## Program and output

```python
"""
Result under test: an absorber of length d in a cavity of mirror spacing L has
    mean density = L / (c * sigma * d) * (1/tau - 1/tau0),
where tau and tau0 are energy ring-down times with and without absorption and
sigma is the absorption cross section. For an absorber many
wavelengths long, only the column (density integrated
along the axis) enters. Lengths are in cm, times in s, frequencies in Hz.
The example is trace Fe in an argon process plasma; atomic data are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.special import wofz

c_cm = const.c * 100.0


def simulate_tau(column_per_cell, sigma, R1, R2, cell_cm, round_trips):
    """Carry a light pulse cell by cell and fit the transmitted energy."""
    cells = len(column_per_cell)
    thin_layers = 1000
    one_way = (1.0 - sigma * column_per_cell / thin_layers) ** thin_layers
    # First half: light moving right. Second half: light moving left.
    transmission = np.concatenate([one_way, one_way[::-1]])
    light = np.zeros(2 * cells)
    light[:9] = np.exp(-0.5 * ((np.arange(9) - 4) / 1.5) ** 2)
    output = np.zeros(round_trips * 2 * cells)
    for step in range(len(output)):
        light = np.roll(light * transmission, 1)
        output[step] = light[cells] * (1.0 - R2)
        light[cells] *= R2
        light[0] *= R1
    energy = output.reshape(round_trips, 2 * cells).sum(axis=1)
    time = np.arange(round_trips) * 2 * cells * cell_cm / c_cm
    return -1.0 / np.polyfit(time, np.log(energy), 1)[0]


def density_from_times(tau, tau0, L, d, sigma):
    return L / (c_cm * sigma * d) * (1.0 / tau - 1.0 / tau0)


# Inputs of the example
L, d = 80.0, 20.0
tau0, tau = 2.60e-6, 1.80e-6
gas_T = 500.0
wavelength = 372e-7
A_rate = 1.6e7
g_low, g_up = 9, 11
mass = 56 * const.atomic_mass
nu0 = c_cm / wavelength

# Integrated cross section: weakly driven s-to-p atom, dipole e*a0
omega = 2 * np.pi * nu0
dipole = const.e * const.physical_constants["Bohr radius"][0]
A_model = omega**3 * dipole**2 / (
    3 * np.pi * const.epsilon_0 * const.hbar * const.c**3)
pulse_time = 1e-9
rabi = 0.01 / pulse_time
field = const.hbar * rabi / dipole
fluence = (0.5 * const.epsilon_0 * const.c * field**2 * pulse_time
           / (const.hbar * omega))
detuning = np.linspace(-2e4, 2e4, 800001) / pulse_time
rate = np.sqrt(rabi**2 + detuning**2)
excited = (rabi / rate * np.sin(rate * pulse_time / 2)) ** 2
S_dynamics = np.trapezoid(excited, detuning) / (2 * np.pi) / fluence \
    if hasattr(np, "trapezoid") else \
    np.trapz(excited, detuning) / (2 * np.pi) / fluence
S_einstein = (wavelength / 100) ** 2 / (8 * np.pi) * 3 * A_model
# Tolerance covers the cut tails of the detuning integral and weak saturation.
assert abs(S_dynamics / S_einstein - 1) < 1e-3

# Doppler peak and the small natural width
doppler = nu0 * np.sqrt(8 * np.log(2) * const.k * gas_T / (mass * const.c**2))
profile_peak = 2 / doppler * np.sqrt(np.log(2) / np.pi)
velocity = np.linspace(-2500.0, 2500.0, 200001)
dv = velocity[1] - velocity[0]
maxwell = np.sqrt(mass / (2 * np.pi * const.k * gas_T)) * np.exp(
    -mass * velocity**2 / (2 * const.k * gas_T))
half_natural = A_rate / (4 * np.pi)
shift = nu0 * velocity / const.c
lorentz = half_natural / np.pi / (shift**2 + half_natural**2)
voigt_peak = np.sum(maxwell * lorentz) * dv
natural_effect = 1 - voigt_peak / profile_peak
# The physical natural width, not rounding, sets this tolerance.
assert 0 < natural_effect < 3e-3

S_iron = wavelength**2 / (8 * np.pi) * g_up / g_low * A_rate
sigma = S_iron * profile_peak

# Density of the example
pass_loss = L / c_cm * (1 / tau - 1 / tau0)
alpha = pass_loss / d
density = density_from_times(tau, tau0, L, d, sigma)
density_wrong = density_from_times(tau, tau0, L, L, sigma)
mirror_R = np.exp(-L / (c_cm * tau0))

# Put the inferred density back into the transported-pulse cavity
uniform = np.zeros(80)
uniform[30:50] = density
tau_sim = simulate_tau(uniform, sigma, mirror_R, mirror_R, 1.0, 120)
tau0_sim = simulate_tau(0 * uniform, sigma, mirror_R, mirror_R, 1.0, 120)
assert abs(tau_sim / tau - 1) < 1e-6
assert abs(tau0_sim / tau0 - 1) < 1e-6

# Strong loss, unequal mirrors, uneven and off-centre absorber
uneven = np.zeros(80)
uneven[8:28] = np.linspace(0.2, 1.8, 20) ** 2
uneven *= 0.5 / (sigma * uneven.sum())
strong_tau = simulate_tau(uneven, sigma, 0.90, 0.95, 1.0, 25)
strong_tau0 = simulate_tau(0 * uneven, sigma, 0.90, 0.95, 1.0, 25)
strong_mean = density_from_times(strong_tau, strong_tau0, L, d, sigma)
strong_ratio = strong_mean / (uneven.sum() / d)
# Tolerance covers the finite number of thin layers.
assert abs(strong_ratio - 1) < 1e-3

# Density tails leaking into the empty ends
tail = 1.0
tailed = uniform.copy()
edge = np.arange(30)
cell_mean = density * tail * (np.exp(-edge / tail) - np.exp(-(edge + 1) / tail))
tailed[50:] = cell_mean
tailed[:30] = cell_mean[::-1]
tau_tail = simulate_tau(tailed, sigma, mirror_R, mirror_R, 1.0, 120)
tail_effect = density_from_times(tau_tail, tau0, L, d, sigma) / density - 1
assert abs(tail_effect - 2 * tail / d) < 1e-4

# Statistical error and noise floor
relative_error = 0.005
error_inverse = relative_error * np.hypot(1 / tau, 1 / tau0)
density_error = error_inverse / (1 / tau - 1 / tau0)
floor = L / (c_cm * sigma * d) * relative_error * np.sqrt(2) / tau0
rng = np.random.default_rng(4)
noise = 1 + relative_error * rng.standard_normal((2, 200000))
trials = density_from_times(tau * noise[0], tau0 * noise[1], L, d, sigma)
blank = density_from_times(tau0 * noise[0], tau0 * noise[1], L, d, sigma)
# Tolerance covers sampling noise and second-order error terms.
assert abs(trials.std() / density / density_error - 1) < 0.02
assert abs(blank.std() / floor - 1) < 0.02

# Finite laser width: sum decays of all frequencies in the laser line
laser_width = 0.5e9
offset = np.linspace(-4 * laser_width, 4 * laser_width, 4001)
weight = np.exp(-4 * np.log(2) * (offset / laser_width) ** 2)
weight /= weight.sum()
line_rate = c_cm * pass_loss / L * np.exp(
    -4 * np.log(2) * (offset / doppler) ** 2)


def absorbed_signal(t):
    return np.sum(weight * np.exp(-line_rate * t))


short_time = 1e-10
initial_rate = -np.log(absorbed_signal(short_time)) / short_time
initial_factor = initial_rate / (c_cm * pass_loss / L)
assert abs(initial_factor * np.hypot(1, laser_width / doppler) - 1) < 1e-4
late_time = 20e-6
late_rate = -np.log(absorbed_signal(late_time + 1e-8)
                    / absorbed_signal(late_time)) / 1e-8
assert late_rate < initial_rate
fit_time = np.linspace(0, 2 * tau, 200)
fit_signal = np.array([absorbed_signal(t) for t in fit_time])
fit_rate = -np.polyfit(fit_time, np.log(fit_signal), 1)[0]
laser_effect = 1 - fit_rate / (c_cm * pass_loss / L)

# Saturation if the probabilities of successive hits added. The dipole keeps
# its phase between passes, so amplitudes add and the real deficit is larger.
pulse_energy = 1e-12
beam_area = 0.01
photons = pulse_energy / (const.h * nu0)
laser_peak = 2 / laser_width * np.sqrt(np.log(2) / np.pi)
hit_probability = S_iron * laser_peak * photons / beam_area
excited_estimate = 2 * hit_probability / (1 - np.exp(-2 * A_rate * L / c_cm))
saturation = excited_estimate * (1 + g_low / g_up)

# Resonant change of transit time at line centre
width_1e = doppler / (2 * np.sqrt(np.log(2)))
small = 1e-4
phase_slope = (wofz(small).imag - wofz(-small).imag) / (2 * small)
delay = pass_loss / 2 * phase_slope / (2 * np.pi * width_1e)
delay_effect = delay / (tau * pass_loss)

# Thermal share of the ground fine-structure level; rough energies in eV
level_eV = np.array([0.0, 0.052, 0.087, 0.11, 0.12])
level_g = np.array([9, 7, 5, 3, 1])
boltzmann = level_g * np.exp(-level_eV * const.e / (const.k * gas_T))
ground_share = boltzmann[0] / boltzmann.sum()
hot_T = 600.0
hot_effect = np.sqrt(hot_T / gas_T) - 1
minor_isotopes = 0.08
isotope_bound = 1 / (1 - minor_isotopes) - 1

print(f"Mirror separation L = {L:.1f} cm")
print(f"Absorber length d = {d:.1f} cm")
print(f"Baseline ring-down time = {tau0*1e6:.2f} us")
print(f"Ring-down time on the line = {tau*1e6:.2f} us")
print(f"Gas temperature = {gas_T:.0f} K")
print(f"Fe wavelength (rough) = {wavelength*1e7:.0f} nm")
print(f"Transition rate A (rough) = {A_rate:.1e} 1/s")
print(f"Level weights: lower {g_low}, upper {g_up}")
print(f"Single-pass time = {L/c_cm*1e9:.3f} ns")
print(f"Equivalent mirror reflectivity = {mirror_R:.6f}")
print(f"Baseline loss per pass = {L/(c_cm*tau0):.4e}")
print(f"Difference of decay rates = {(1/tau-1/tau0):.4e} 1/s")
print(f"Absorber loss per pass = {pass_loss:.4e}")
print(f"Absorption coefficient = {alpha:.4e} 1/cm")
print(f"Doppler full width = {doppler/1e9:.3f} GHz")
print(f"Line-centre profile = {profile_peak:.3e} s")
print(f"Integrated cross section = {S_iron:.3e} cm2 Hz")
print(f"Peak cross section = {sigma:.3e} cm2")
print(f"Fe column, ground level = {density*d:.3e} cm^-2")
print(f"Fe density, ground level = {density:.3e} cm^-3")
print(f"Same density in SI = {density*1e6:.3e} m^-3")
print(f"Density if L replaces d = {density_wrong:.3e} cm^-3")
print(f"Thermal ground-level share = {ground_share:.3f}")
print(f"Total Fe density, thermal levels = {density/ground_share:.2e} cm^-3")
print(f"Simulated tau from inferred density = {tau_sim*1e6:.4f} us")
print(f"Strong-loss test, found/true density = {strong_ratio:.5f}")
print(f"Dynamics/Einstein cross section = {S_dynamics/S_einstein:.5f}")
print(f"Error assumed in each time = {100*relative_error:.1f} %")
print(f"Resulting density error = {100*density_error:.2f} %")
print(f"One-sigma noise floor = {floor:.2e} cm^-3")
print(f"Assumed tail length at each end = {tail:.1f} cm")
print(f"Density excess from tails = {100*tail_effect:.2f} %")
print(f"Assumed laser full width = {laser_width/1e9:.2f} GHz")
print(f"Initial absorption-rate factor = {initial_factor:.4f}")
print(f"Density deficit, fit over 2 tau = {100*laser_effect:.2f} %")
print(f"Peak loss from natural width = {100*natural_effect:.3f} %")
print(f"Assumed pulse energy in cavity = {pulse_energy*1e12:.1f} pJ")
print(f"Assumed beam area = {beam_area:.3f} cm2")
print(f"Saturation deficit if hits were incoherent = {100*saturation:.2f} %")
print(f"Transit-time effect on density = {100*delay_effect:.4f} %")
print(f"Density rise if gas is {hot_T:.0f} K = {100*hot_effect:.1f} %")
print(f"Minor-isotope share (rough) = {100*minor_isotopes:.0f} %")
print(f"Line-centre isotope bound for that share = {100*isotope_bound:.1f} %")
print("OK")
```

Running it gives:

```
Mirror separation L = 80.0 cm
Absorber length d = 20.0 cm
Baseline ring-down time = 2.60 us
Ring-down time on the line = 1.80 us
Gas temperature = 500 K
Fe wavelength (rough) = 372 nm
Transition rate A (rough) = 1.6e+07 1/s
Level weights: lower 9, upper 11
Single-pass time = 2.669 ns
Equivalent mirror reflectivity = 0.998974
Baseline loss per pass = 1.0264e-03
Difference of decay rates = 1.7094e+05 1/s
Absorber loss per pass = 4.5616e-04
Absorption coefficient = 2.2808e-05 1/cm
Doppler full width = 1.725 GHz
Line-centre profile = 5.447e-10 s
Integrated cross section = 1.077e-03 cm2 Hz
Peak cross section = 5.865e-13 cm2
Fe column, ground level = 7.778e+08 cm^-2
Fe density, ground level = 3.889e+07 cm^-3
Same density in SI = 3.889e+13 m^-3
Density if L replaces d = 9.722e+06 cm^-3
Thermal ground-level share = 0.747
Total Fe density, thermal levels = 5.21e+07 cm^-3
Simulated tau from inferred density = 1.8000 us
Strong-loss test, found/true density = 1.00002
Dynamics/Einstein cross section = 0.99996
Error assumed in each time = 0.5 %
Resulting density error = 1.98 %
One-sigma noise floor = 6.19e+05 cm^-3
Assumed tail length at each end = 1.0 cm
Density excess from tails = 10.00 %
Assumed laser full width = 0.50 GHz
Initial absorption-rate factor = 0.9605
Density deficit, fit over 2 tau = 4.04 %
Peak loss from natural width = 0.139 %
Assumed pulse energy in cavity = 1.0 pJ
Assumed beam area = 0.010 cm2
Saturation deficit if hits were incoherent = 1.68 %
Transit-time effect on density = 0.0048 %
Density rise if gas is 600 K = 9.5 %
Minor-isotope share (rough) = 8 %
Line-centre isotope bound for that share = 8.7 %
OK
```
